# Why an Open Contact Looks Dark in Electron-Beam Voltage Contrast: test program

```python
"""Voltage contrast of an electrically open contact under an electron beam.

Result under test: for total yield sigma = delta + eta > 1 an open contact
charges until the fraction b of its secondaries drawn back to it equals
(sigma-1)/delta. The contrast is b + o, with o the fraction landing outside.
For a disc (radius a, potential V) in a plane at zero potential, with an
extraction field F, the saddle barrier B obeys V^(2/3) = B^(2/3) + (F a)^(2/3).
Leaving the contact requires energy E > B.

Symbols: delta, eta = secondary and backscatter yields; W = work function (eV);
Fa = F*a (V). Trajectories use a as length unit, eV as energy unit, mass 1.
The energy density of secondaries is 6 W^2 E/(E+W)^4, with cosine emission.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.interpolate import PchipInterpolator
from scipy.optimize import brentq, minimize_scalar
from scipy.special import ellipe, ellipk
from scipy.stats import qmc

# Rough typical inspection conditions for a tungsten-like plug in oxide
W, delta, eta = 4.5, 1.2, 0.3
sigma = delta + eta
radius_nm, height_nm, neighbour_nm = 20.0, 100.0, 60.0
pad_radius_nm = 5000.0
F_V_nm = 1e-3
beam_A, landing_eV = 1e-9, 800.0
eps_oxide = 3.9 * sc.epsilon_0
Fa = F_V_nm * radius_nm
Fa_pad = F_V_nm * pad_radius_nm
b_balance = (sigma - 1) / delta


def barrier(V, fa):
    return max(V ** (2 / 3) - fa ** (2 / 3), 0.0) ** 1.5


def fraction_above(B):
    t = W / (W + B)
    return 3 * t**2 - 2 * t**3


def inverse_fraction(p):
    t = 0.5 - np.sin(np.arcsin(1 - 2 * p) / 3)
    return W * (1 / t - 1)


def force(pos, V, fa):
    """Electron force from the charged disc and the extraction field."""
    x, y, z = pos
    rho = np.sqrt(x * x + y * y) + 1e-9
    q = (1 + rho) ** 2 + z * z
    p = (1 - rho) ** 2 + z * z + 1e-14
    m = np.minimum(4 * rho / q, 1 - 1e-15)
    k, e = ellipk(m), ellipe(m)
    pref = V / (np.pi * np.sqrt(q))
    ez = pref * (k + (1 - rho**2 - z * z) / p * e)
    er = pref * z / rho * (-k + (1 + rho**2 + z * z) / p * e)
    return np.array([-er * x / rho, -er * y / rho, fa - ez])


# Direct surface integral for the disc potential, used only in tests
nodes, weights = np.polynomial.legendre.leggauss(50)
r_nodes, r_weights = (nodes + 1) / 2, weights / 2
angles = np.arange(64) * 2 * np.pi / 64


def potential(rho, z, V, fa):
    r = r_nodes[:, None]
    dist2 = rho**2 + r**2 - 2 * rho * r * np.cos(angles) + z**2
    ring = (r / dist2**1.5).sum(axis=1) * 2 * np.pi / 64
    return V * z / (2 * np.pi) * np.dot(r_weights, ring) + fa * z


samples = qmc.Sobol(d=4, scramble=True, seed=7).random_base2(11)
samples = np.clip(samples, 1e-9, 1 - 1e-9)
energies = inverse_fraction(samples[:, 1])


def fates(V, fa, emit=1.0, keep=False):
    """Fractions returned to contact, landed outside, and detected."""
    rad = emit * np.sqrt(samples[:, 0])
    start_speed = np.sqrt(2 * energies)
    cos_t = np.sqrt(samples[:, 2])
    sin_t = np.sqrt(1 - samples[:, 2])
    az = 2 * np.pi * samples[:, 3]
    s = np.array([rad, 0 * rad, 0 * rad,
                  start_speed * sin_t * np.cos(az),
                  start_speed * sin_t * np.sin(az), start_speed * cos_t])
    v0, ids = start_speed.copy(), np.arange(len(rad))
    cut = 2.0
    if V > fa:
        cut = max(cut, np.sqrt((V / fa) ** (2 / 3) - 1))
    back = out = seen = 0
    finals = []

    def rate(state):
        return np.concatenate([state[3:], force(state[:3], V, fa)])

    for _ in range(5000):
        k1 = rate(s)
        acc = np.sqrt((k1[3:] ** 2).sum(axis=0)) + 1e-12
        speed = np.sqrt((s[3:] ** 2).sum(axis=0))
        edge = np.hypot(np.hypot(s[0], s[1]) - 1, s[2])
        ell = 0.08 * (edge + 0.002)
        dt = np.minimum(ell / np.sqrt(speed**2 + acc * ell),
                        0.1 * (v0 + speed) / acc)
        k2 = rate(s + dt / 2 * k1)
        k3 = rate(s + dt / 2 * k2)
        k4 = rate(s + dt * k3)
        new = s + dt / 6 * (k1 + 2 * k2 + 2 * k3 + k4)
        landed = new[2] < 0
        if landed.any():
            old_l, new_l = s[:, landed], new[:, landed]
            part = old_l[2] / (old_l[2] - new_l[2])
            hit = old_l[:2] + part * (new_l[:2] - old_l[:2])
            inside = np.hypot(hit[0], hit[1]) < emit
            back += inside.sum()
            out += (~inside).sum()
        escaped = (new[2] > cut) & (new[5] > 0)
        seen += escaped.sum()
        if keep and escaped.any():
            finals.append(np.vstack([new[:, escaped], energies[ids[escaped]]]))
        active = ~(landed | escaped)
        s, v0, ids = new[:, active], v0[active], ids[active]
        if len(ids) == 0:
            break
    total = len(rad)
    assert len(ids) / total < 0.002
    result = np.array([back, out, seen]) / total
    return (result, np.hstack(finals)) if keep else result


def curves(voltages, fa, emit=1.0):
    table = np.array([fates(v, fa, emit) for v in voltages])
    return table, [PchipInterpolator(voltages, table[:, j]) for j in range(3)]


# Energy law and its two barrier transmissions, from direct quadrature
def density(E):
    return 6 * W**2 * E / (E + W) ** 4


for B in (0.7, 3.0):
    assert abs(quad(density, B, np.inf)[0] - fraction_above(B)) < 1e-7
    normal = quad(lambda E: density(E) * (1 - B / E), B, np.inf)[0]
    assert abs(normal - (W / (W + B)) ** 2) < 1e-7
    assert abs(np.mean(energies > B) - fraction_above(B)) < 0.005

# Saddle and field against the surface-integral potential
test_V = 2.0
low = minimize_scalar(lambda z: potential(0.0, z, test_V, Fa),
                      bounds=(1, 20), method="bounded",
                      options={"xatol": 1e-8})
assert abs(test_V - low.fun - barrier(test_V, Fa)) < 1e-6
assert abs(low.x - np.sqrt((test_V / Fa) ** (2 / 3) - 1)) < 1e-3
h = 1e-4
fd_r = (potential(0.7 + h, 1.1, 2, Fa) - potential(0.7 - h, 1.1, 2, Fa)) / (2*h)
fd_z = (potential(0.7, 1.1 + h, 2, Fa) - potential(0.7, 1.1 - h, 2, Fa)) / (2*h)
f_loop = force(np.array([[0.7], [0.0], [1.1]]), 2.0, Fa)[:, 0]
assert abs(fd_r - f_loop[0]) < 1e-5 and abs(fd_z - f_loop[2]) < 1e-5

# Energy conservation along complete escaping trajectories
_, final = fates(test_V, Fa, keep=True)
errors = []
for p in final[:, :200].T:
    kinetic = np.dot(p[3:6], p[3:6]) / 2
    phi = potential(np.hypot(p[0], p[1]), p[2], test_V, Fa)
    errors.append(abs(kinetic - phi - p[6] + test_V))
energy_error = np.quantile(errors, 0.95)
assert energy_error < 0.01

# Voltage-dependent fates for the plug and for a wide pad
v_plug = np.array([0, 0.05, 0.2, 0.5, 1, 1.5, 2, 2.5, 3, 4, 5.])
v_pad = np.array([0, 2, 4, 6, 8, 10, 12, 14.])
plug, (ret, outside, detected) = curves(v_plug, Fa)
pad, (ret_pad, out_pad, det_pad) = curves(v_pad, Fa_pad)
assert plug[0, 0] == 0 and plug[0, 2] > 0.999
for volts, table, fa in ((v_plug, plug, Fa), (v_pad, pad, Fa_pad)):
    for v, row in zip(volts, table):
        assert 1 - row[0] <= fraction_above(barrier(v, fa)) + 0.01
assert ret(2.0) > 2 * ret_pad(2.0)
below = fates(0.5 * Fa, Fa)
assert below[0] < 0.01
negative = fates(-2.0, Fa)
assert negative[0] < 0.005

V_open = brentq(lambda v: ret(v) - b_balance, 0, v_plug[-1])
V_pad = brentq(lambda v: ret_pad(v) - b_balance, 0, v_pad[-1])
contrast = 1 - detected(V_open)
contrast_pad = 1 - det_pad(V_pad)
B_limit = inverse_fraction(1 - b_balance)
V_limit = (B_limit ** (2 / 3) + Fa ** (2 / 3)) ** 1.5
V_limit_pad = (B_limit ** (2 / 3) + Fa_pad ** (2 / 3)) ** 1.5
assert V_open < V_limit + 0.05 and V_pad < V_limit_pad + 0.1
assert V_pad > V_open
V_planar = W * (1 / np.sqrt(1 - b_balance) - 1)

# Charging: deterministic time and electron-by-electron simulation. Both use the
# same interpolated fates, so their agreement tests the charge bookkeeping only,
# not the trajectories.
cap = (2 * np.pi * eps_oxide * height_nm * 1e-9
       / np.log(neighbour_nm / radius_nm))
step_V = sc.e / cap
n90 = quad(lambda v: 1 / (step_V * (sigma - 1 - delta * ret(v))),
           0, 0.9 * V_open, limit=200)[0]
t90_ns = n90 * sc.e / beam_A * 1e9
rng = np.random.default_rng(3)
fine = np.linspace(0, v_plug[-1], 800)
det_f, out_f = np.clip(detected(fine), 0, 1), np.clip(outside(fine), 0, 1)
V_mc = np.zeros(300)
late_left, late_seen, late_V, late_rms = [], [], [], []
for n in range(1, 8001):
    seen = rng.poisson(delta * np.interp(V_mc, fine, det_f))
    lost = rng.poisson(delta * np.interp(V_mc, fine, out_f))
    backscattered = rng.random(300) < eta
    left = seen + lost + backscattered
    V_mc += step_V * (left - 1)
    if n == round(n90):
        V_at_n90 = V_mc.mean()
    if n > 5000:
        late_left.append(left.mean())
        late_seen.append(seen.mean())
        late_V.append(V_mc.mean())
        late_rms.append(V_mc.std())
assert abs(V_at_n90 - 0.9 * V_open) < 0.06
assert abs(np.mean(late_left) - 1) < 0.01
assert abs(np.mean(late_V) - V_open) < 0.06
contrast_mc = 1 - np.mean(late_seen) / delta
assert abs(contrast_mc - contrast) < 0.02


# Leakage to ground
def leaky(R):
    v = brentq(lambda x: beam_A * (sigma - 1 - delta * ret(x)) - x / R,
               0, v_plug[-1])
    return v, 1 - detected(v)


V_half = brentq(lambda v: 1 - detected(v) - contrast / 2, 0, V_open)
R_half = V_half / (beam_A * (sigma - 1 - delta * ret(V_half)))
assert abs(leaky(R_half)[1] - contrast / 2) < 1e-4

# Extreme spread of potential over oxide out to the neighbour distance
v_spread = np.array([0, 2, 4, 8, 12, 16, 24, 32, 48.])
_, (ret_s, out_s, det_s) = curves(v_spread, F_V_nm * neighbour_nm,
                                 radius_nm / neighbour_nm)
V_spread = brentq(lambda v: ret_s(v) - b_balance, 0, v_spread[-1])

# Tunnelling estimate through residual oxide under the plug
phi_ox, mass_ox = 3.1, 0.42
area = np.pi * (radius_nm * 1e-9) ** 2


def wkb_exponent(film_nm):
    field = V_open / (film_nm * 1e-9)
    rest = max(phi_ox - V_open, 0)
    return (4 * np.sqrt(2 * mass_ox * sc.m_e * sc.e) / (3 * sc.hbar * field)
            * (phi_ox**1.5 - rest**1.5))


def tunnel_current(film_nm):
    field = V_open / (film_nm * 1e-9)
    pref = sc.e**3 / (8 * np.pi * sc.h * phi_ox * sc.e * mass_ox)
    return area * pref * field**2 * np.exp(-wkb_exponent(film_nm))


film = 2e-9
x_end = film * min(1, phi_ox / V_open)
direct = quad(lambda u: 2 * x_end * np.sqrt(2 * mass_ox * sc.m_e * sc.e
              * max(phi_ox - V_open * u * x_end / film, 0)) / sc.hbar, 0, 1)[0]
assert abs(direct / wkb_exponent(2.0) - 1) < 1e-5

side_field = V_open / (radius_nm * np.log(neighbour_nm / radius_nm)) * 10
z_saddle = radius_nm * np.sqrt((V_open / Fa) ** (2 / 3) - 1)
flight_ps = z_saddle * 1e-9 / np.sqrt(2 * sc.e / sc.m_e) * 1e12

print(f"Yields: delta {delta:.2f}, eta {eta:.2f}, sigma {sigma:.2f}")
print(f"Work function {W:.2f} eV; landing energy {landing_eV:.0f} eV")
print(f"Plug radius {radius_nm:.0f} nm, height {height_nm:.0f} nm")
print(f"Beam {beam_A*1e9:.2f} nA; extraction {F_V_nm*10:.3f} MV/cm")
print(f"Axial barrier threshold F*a: plug {Fa:.3f} V, pad {Fa_pad:.2f} V")
print(f"Returned below threshold at {0.5*Fa:.3f} V: {below[0]:.4f}")
print(f"Balance returned fraction (contrast floor): {b_balance:.4f}")
for v in (0.5, 1.0, 2.0, 3.0, 4.0):
    print(f"Plug {v:.1f} V: returned {ret(v):.3f}, outside {outside(v):.3f}, "
          f"detected {detected(v):.3f}")
print(f"Open plug voltage: {V_open:.2f} V")
print(f"Saddle barrier {barrier(V_open, Fa):.2f} eV at {z_saddle:.0f} nm")
print(f"Upper voltage limit {V_limit:.2f} V; planar estimate {V_planar:.2f} V")
print(f"Open plug outside fraction: {outside(V_open):.3f}")
print(f"Open plug secondary contrast: {contrast:.3f}")
print(f"Pad radius {pad_radius_nm:.0f} nm: open voltage {V_pad:.2f} V")
print(f"Pad upper voltage limit: {V_limit_pad:.2f} V")
print(f"Pad outside {out_pad(V_pad):.3f}; contrast {contrast_pad:.3f}")
print(f"Returned at 2 V: plug {ret(2.0):.3f}, pad {ret_pad(2.0):.3f}")
print(f"At -2 V: returned {negative[0]:.4f}, outside {negative[1]:.3f}, "
      f"detected {negative[2]:.3f}")
print(f"Coaxial capacitance {cap*1e18:.1f} aF; e/C {step_V*1e3:.2f} mV")
print(f"Charge to 90% voltage: {n90:.0f} electrons, {t90_ns:.0f} ns")
print(f"Simulation at that time: {V_at_n90:.2f} V")
print(f"Simulation late mean {np.mean(late_V):.2f} V, "
      f"rms {np.mean(late_rms):.3f} V")
print(f"Simulation electrons leaving per arrival: {np.mean(late_left):.4f}")
print(f"Simulation secondary contrast: {contrast_mc:.3f}")
for R in (1e6, 1e8, 1e9, 1e10, 1e11):
    v, c = leaky(R)
    print(f"Leak {R:.0e} ohm: voltage {v:.4f} V, contrast {c:.4f}")
print(f"Half-contrast leak: {R_half/1e9:.2f} Gohm at {V_half:.2f} V")
print(f"Spread potential to {neighbour_nm:.0f} nm: voltage {V_spread:.1f} V")
print(f"Spread case: outside {out_s(V_spread):.3f}, "
      f"contrast {1-det_s(V_spread):.3f}")
print(f"Oxide side field: {side_field:.2f} MV/cm")
print(f"Tunnel model: barrier {phi_ox:.1f} eV, mass {mass_ox:.2f} m_e")
for film_nm in (5.0, 2.0, 1.5):
    print(f"Residual oxide {film_nm:.1f} nm: field {V_open/film_nm*10:.1f} MV/cm,"
          f" tunnel {tunnel_current(film_nm)*1e9:.1e} nA")
print(f"Net charging current at 0 V: {beam_A*(sigma-1)*1e9:.2f} nA")
print(f"Landing-energy change: {100*V_open/landing_eV:.2f} percent")
print(f"Thermal energy at 300 K: {sc.k*300/sc.e:.4f} eV")
print(f"Beam electron spacing {sc.e/beam_A*1e12:.0f} ps; "
      f"1 eV flight to saddle {flight_ps:.2f} ps")
print(f"Energy-law tail above 50 eV: {fraction_above(50.0):.4f}")
print(f"Trajectory energy error, 95th percentile: {energy_error:.1e} eV")
print("success")
```

It prints:

```
Yields: delta 1.20, eta 0.30, sigma 1.50
Work function 4.50 eV; landing energy 800 eV
Plug radius 20 nm, height 100 nm
Beam 1.00 nA; extraction 0.010 MV/cm
Axial barrier threshold F*a: plug 0.020 V, pad 5.00 V
Returned below threshold at 0.010 V: 0.0000
Balance returned fraction (contrast floor): 0.4167
Plug 0.5 V: returned 0.038, outside 0.004, detected 0.958
Plug 1.0 V: returned 0.115, outside 0.005, detected 0.879
Plug 2.0 V: returned 0.266, outside 0.006, detected 0.728
Plug 3.0 V: returned 0.404, outside 0.009, detected 0.587
Plug 4.0 V: returned 0.501, outside 0.007, detected 0.492
Open plug voltage: 3.11 V
Saddle barrier 2.95 eV at 106 nm
Upper voltage limit 3.77 V; planar estimate 1.39 V
Open plug outside fraction: 0.009
Open plug secondary contrast: 0.425
Pad radius 5000 nm: open voltage 7.26 V
Pad upper voltage limit: 12.10 V
Pad outside 0.000; contrast 0.417
Returned at 2 V: plug 0.266, pad 0.020
At -2 V: returned 0.0000, outside 0.000, detected 1.000
Coaxial capacitance 19.7 aF; e/C 8.11 mV
Charge to 90% voltage: 1755 electrons, 281 ns
Simulation at that time: 2.79 V
Simulation late mean 3.11 V, rms 0.167 V
Simulation electrons leaving per arrival: 1.0003
Simulation secondary contrast: 0.425
Leak 1e+06 ohm: voltage 0.0005 V, contrast 0.0000
Leak 1e+08 ohm: voltage 0.0500 V, contrast 0.0005
Leak 1e+09 ohm: voltage 0.4599 V, contrast 0.0373
Leak 1e+10 ohm: voltage 1.9324 V, contrast 0.2620
Leak 1e+11 ohm: voltage 2.9030 V, contrast 0.4019
Half-contrast leak: 6.19 Gohm at 1.59 V
Spread potential to 60 nm: voltage 19.2 V
Spread case: outside 0.493, contrast 0.907
Oxide side field: 1.42 MV/cm
Tunnel model: barrier 3.1 eV, mass 0.42 m_e
Residual oxide 5.0 nm: field 6.2 MV/cm, tunnel 7.8e-12 nA
Residual oxide 2.0 nm: field 15.6 MV/cm, tunnel 6.4e-01 nA
Residual oxide 1.5 nm: field 20.7 MV/cm, tunnel 5.6e+01 nA
Net charging current at 0 V: 0.50 nA
Landing-energy change: 0.39 percent
Thermal energy at 300 K: 0.0259 eV
Beam electron spacing 160 ps; 1 eV flight to saddle 0.18 ps
Energy-law tail above 50 eV: 0.0193
Trajectory energy error, 95th percentile: 9.8e-07 eV
success
```
